**Crossing of two interface terminations and the switch of the equilibrium barrier**

The program treats a stoichiometric termination S and an oxygen-rich termination R with $n$ extra O atoms per cell of area $A$. Their energies at $x=0$ are $\phi_S$ and $\phi_R$, where $x$ is the oxygen chemical potential relative to half an O$_2$ molecule at 0 K, and they cross at $x^*=A(\phi_R-\phi_S)/n$. It asserts the slopes and the crossing against explicit plane-pair energies of a stacking model, and locates the barrier jump by scanning for the lowest line. Further assertions compare the oxygen potential with molecular level sums, the patch width with a full enumeration of states, and the critical boundary cost with transfer matrices. Image-force lowering and thermally assisted tunnelling are compared with numerical optimization. For the round model inputs, the output gives $x^*=-1.170$ eV, a barrier change from 2.6 to 3.4 eV, and an oxygen pressure of $3.42\times10^{-4}$ Torr at 700 K. An error of 1 eV/nm² in the difference of interface energies changes that pressure by a factor of 74.

## Numerical check

```python
"""
Result under test: two terminations of a metal/HfO2 interface, S
(stoichiometric) and R (n extra O atoms per cell of area A), have energies
  gamma_S = phi_S,   gamma_R = phi_R - n*x/A,
x = oxygen chemical potential relative to half an O2 molecule at 0 K.
They cross at x* = A*(phi_R - phi_S)/n, where the equilibrium electron
barrier switches from Phi_S (x < x*) to Phi_R (x > x*).
Energies in eV, lengths in nm, unless a name says otherwise.
All material inputs are round model values of rough typical size.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

k_B = const.k / const.e                     # eV/K

# ---------------- inputs of the example ----------------
area = 0.13                                 # nm^2 per interface cell
n_extra = 1                                 # extra O per cell in R
phi_S, phi_R = 12.0, 3.0                    # eV/nm^2 at x = 0
barrier_S, barrier_R = 2.6, 3.4             # eV
heat_HfO2 = -12.0                           # eV per formula unit
hf_uptake = 2.0                             # eV gained per Hf in the metal
T_anneal, T_use = 700.0, 300.0              # K
kT, kT_use = k_B * T_anneal, k_B * T_use


def crossing(intercept_S, intercept_R, n, cell_area):
    return cell_area * (intercept_R - intercept_S) / n


x_star = crossing(phi_S, phi_R, n_extra, area)
gamma_star = phi_S
x_low = (heat_HfO2 + hf_uptake) / 2
x_high = 0.0
assert x_low < x_star < x_high

# ---- test: slopes and crossing from explicit cell energies ----
# Planes: M metal, H one Hf, O two oxygens, h one oxygen.
pair = {"MM": -1.0, "HM": -0.7, "MO": -0.4, "Mh": -0.5, "HH": 0.6,
        "HO": -3.0, "Hh": -1.9, "OO": 0.8, "Oh": 0.5, "hh": 0.3}


def cell_energy(planes):
    total = 0.0
    for i, first in enumerate(planes):
        for d in range(1, 41):
            second = planes[(i + d) % len(planes)]
            total += pair["".join(sorted(first + second))] * math.exp(-d / 0.8)
    return total


def stack(kind, n_hf, n_metal=24):
    core = "O".join("H" * n_hf)
    end = {"R": "O", "S": "h", "Hf": ""}[kind]
    return "M" * n_metal + end + core + end


def gamma_definition(planes, x):
    mu_O = -0.7 + x                         # arbitrary reference energy
    mu_Hf = cell_energy("HO") - 2 * mu_O    # equilibrium with bulk HfO2
    n_O = 2 * planes.count("O") + planes.count("h")
    omega = (cell_energy(planes) - planes.count("M") * cell_energy("M")
             - planes.count("H") * mu_Hf - n_O * mu_O)
    return omega / (2 * area)


for kind, excess in (("R", 1), ("S", 0), ("Hf", -1)):
    planes = stack(kind, 14)
    slope = gamma_definition(planes, 1.0) - gamma_definition(planes, 0.0)
    assert abs(slope + excess / area) < 1e-8
thin_R, thin_S = stack("R", 14), stack("S", 14)
root = brentq(lambda x: gamma_definition(thin_R, x)
              - gamma_definition(thin_S, x), -50, 50)
predicted = crossing(gamma_definition(stack("S", 20), 0.0),
                     gamma_definition(stack("R", 20), 0.0), 1, area)
assert abs(root - predicted) < 1e-6
assert gamma_definition(thin_R, root + 1) < gamma_definition(thin_S, root + 1)


# ---- test: barrier jump found by scanning the lowest line ----
def energies(x):
    return np.array([phi_S, phi_R - n_extra * x / area])


def equilibrium_barrier(x):
    return (barrier_S, barrier_R)[int(np.argmin(energies(x)))]


scan = np.linspace(x_low, x_high, 20002)
found = np.array([equilibrium_barrier(x) for x in scan])
jumps = np.flatnonzero(np.diff(found))
assert len(jumps) == 1
assert scan[jumps[0]] <= x_star <= scan[jumps[0] + 1]
assert found[0] == barrier_S and found[-1] == barrier_R
assert min(energies(x).min() for x in scan) > 0

# ---- Hf-ended competitor: gamma >= 0 at x_low bounds its range ----
hf_bound = x_low + area * phi_S
for start in np.linspace(0, 15, 31):        # its energy at x_low
    hf_line = start + (scan - x_low) / area
    others = np.minimum(phi_S, phi_R - n_extra * scan / area)
    wins = scan[hf_line < others - 1e-9]
    assert len(wins) == 0 or wins.max() <= hf_bound
assert hf_bound < x_star

# ---------------- oxygen pressure at the crossing ----------------
bond_O2, vib_O2 = 0.121, 0.196              # nm, eV
mass_O2 = 32 * const.atomic_mass
inertia = mass_O2 / 4 * (bond_O2 * 1e-9) ** 2
rot_const = const.hbar ** 2 / (2 * inertia) / const.e
wavelength = const.h / math.sqrt(2 * math.pi * mass_O2 * const.k * T_anneal)
q_internal = 3 * kT / (2 * rot_const) / (1 - math.exp(-vib_O2 / kT))
p_star = (const.k * T_anneal * q_internal / wavelength ** 3
          * math.exp(2 * x_star / kT))      # Pa
x_one_atm = x_star + 0.5 * kT * math.log(const.atm / p_star)

# Test: level sums and a finite difference of the free energy in N.
J = np.arange(1, 400, 2)                    # odd levels only, spin-0 nuclei
q_rot = np.sum((2 * J + 1) * np.exp(-rot_const * J * (J + 1) / kT))
q_vib = np.sum(np.exp(-vib_O2 * np.arange(200) / kT))
box = 20e-9
levels = np.arange(1, 30001)
q_line = np.sum(np.exp(-(const.h * levels / box) ** 2
                       / (8 * mass_O2 * const.k * T_anneal)))
N_gas = 1.0e6
volume = N_gas * const.k * T_anneal / p_star
log_q = math.log(3 * q_rot * q_vib * (q_line / box) ** 3 * volume)


def gas_free_energy(N):
    return -kT * (N * log_q - gammaln(N + 1))


mu_sum = (gas_free_energy(N_gas + 1) - gas_free_energy(N_gas)) / 2
assert abs(mu_sum - x_star) < 2e-4          # classical-rotation, box errors

# ---------------- sharpness of the switch ----------------
patch_side = 10.0                           # nm
patch_cells = patch_side ** 2 / area


def switch_width(cells):
    return 2 * math.log(9) * kT / (cells * n_extra)


# Test: all states of a 3 x 4 torus with boundary cost 6 kT per edge.
states = np.array(list(itertools.product((0, 1), repeat=12))).reshape(-1, 3, 4)
unlike = sum((states != np.roll(states, 1, axis=ax)).sum(axis=(1, 2))
             for ax in (1, 2))
count_R = states.sum(axis=(1, 2))


def fraction_R(dx):
    weight = np.exp(-6.0 * unlike + count_R * n_extra * dx / kT)
    return np.sum(weight * count_R) / (12 * np.sum(weight))


width_enum = (brentq(lambda d: fraction_R(d) - 0.9, -0.2, 0.2)
              - brentq(lambda d: fraction_R(d) - 0.1, -0.2, 0.2))
assert abs(width_enum / switch_width(12) - 1) < 1e-5

# Least boundary cost per cell edge for a true jump (square cells,
# nearest-neighbour coupling only, no long-range dipole repulsion).
wall_critical = math.log(1 + math.sqrt(2)) * kT


def scaled_gap(K, L):
    s = np.array(list(itertools.product((-1, 1), repeat=L)))
    row = K / 2 * np.sum(s * np.roll(s, 1, axis=1), axis=1)
    matrix = np.exp(K * s @ s.T + row[:, None] + row[None, :])
    top = np.linalg.eigvalsh(matrix)[-2:]
    return L * math.log(top[1] / top[0])


K_c = brentq(lambda K: scaled_gap(K, 6) - scaled_gap(K, 8), 0.36, 0.54,
             xtol=1e-6)
assert abs(2 * K_c * kT / wall_critical - 1) < 0.01   # finite strip widths

# ---------------- neglected effects ----------------
gamma_error = 1.0                           # eV/nm^2 in phi_R - phi_S
x_error = area * gamma_error / n_extra
p_factor_error = math.exp(2 * x_error / kT)

mode = 0.05                                 # eV, three modes per added O
f_vib = 3 * (mode / 2 + kT * math.log(1 - math.exp(-mode / kT)))
ladder = np.sum(np.exp(-mode * (np.arange(2000) + 0.5) / kT))
assert abs(f_vib + 3 * kT * math.log(ladder)) < 1e-9
p_factor_vib = math.exp(2 * f_vib / kT)

field_MV_cm = 1.0
field = field_MV_cm * 0.1                   # V/nm
eps_optical, mass_ratio = 4.0, 0.2
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e9   # eV nm
image_drop = math.sqrt(coulomb * field / eps_optical)
top = minimize_scalar(lambda z: coulomb / (4 * eps_optical * z) + field * z,
                      bounds=(0.01, 20), method="bounded",
                      options={"xatol": 1e-9})
assert abs(top.fun - image_drop) < 1e-7

mass = mass_ratio * const.m_e
tunnel_drop = ((const.hbar * const.e * field * 1e9) ** 2
               / (24 * mass * (const.k * T_use) ** 2) / const.e)
decay = math.sqrt(2 * mass * const.e) / const.hbar * 1e-9   # 1/(nm eV^0.5)


def apparent_barrier(depth):                # electron enters depth below top
    action = quad(lambda z: math.sqrt(max(depth - field * z, 0.0)),
                  0, depth / field)[0]
    return barrier_S - depth + kT_use * 2 * decay * action


best = minimize_scalar(apparent_barrier, bounds=(1e-3, barrier_S),
                       method="bounded", options={"xatol": 1e-7})
assert abs(barrier_S - best.fun - tunnel_drop) < 1e-5
assert best.x < barrier_S

residual = 0.01                             # area fraction still in S, wide patches
mixed = barrier_S - kT_use * math.log(residual)
current = (residual * math.exp(-barrier_S / kT_use)
           + (1 - residual) * math.exp(-barrier_R / kT_use))
assert abs(-kT_use * math.log(current) - mixed) < 1e-8

# ---------------- output ----------------
to_J_m2 = const.e * 1e18
print(f"cell area A = {area:.2f} nm^2; extra O per cell n = {n_extra}")
print(f"phi_S = {phi_S:.1f} eV/nm^2; phi_R = {phi_R:.1f} eV/nm^2")
print(f"barriers: Phi_S = {barrier_S:.1f} eV; Phi_R = {barrier_R:.1f} eV")
print(f"HfO2 formation energy = {heat_HfO2:.1f} eV per formula unit")
print(f"energy gained by Hf uptake in metal = {hf_uptake:.1f} eV per Hf")
print(f"window of x: {x_low:.2f} eV to {x_high:.2f} eV")
print(f"slope of gamma_R = {-n_extra / area:.3f} per nm^2")
print(f"crossing x* = {x_star:.3f} eV")
print(f"gamma* = {gamma_star:.2f} eV/nm^2 = {gamma_star * to_J_m2:.2f} J/m^2")
for dx in (-0.2, -0.1, 0.1, 0.2):
    x = x_star + dx
    g = energies(x)
    print(f"x = {x:.3f} eV: gamma_S = {g[0]:.2f}, gamma_R = {g[1]:.2f} "
          f"eV/nm^2, barrier = {equilibrium_barrier(x):.1f} eV")
print(f"barrier step at x* = {barrier_R - barrier_S:.1f} eV")
print(f"Hf-ended phase can win only below x = {hf_bound:.2f} eV")
print(f"stacking model: crossing by definition = {root:.6f} eV")
print(f"stacking model: crossing by formula = {predicted:.6f} eV")
print(f"anneal temperature = {T_anneal:.0f} K; kT = {kT:.5f} eV")
print(f"O2 inputs: bond = {bond_O2:.3f} nm; vibration = {vib_O2:.3f} eV")
print(f"O2 thermal wavelength = {wavelength * 1e9:.5f} nm")
print(f"O2 internal partition function = {q_internal:.1f}")
print(f"x at 1 atm O2 and anneal temperature = {x_one_atm:.3f} eV")
print(f"O2 pressure at crossing = {p_star / const.torr:.2e} Torr")
print(f"x* from O2 level sums at that pressure = {mu_sum:.4f} eV")
print(f"10-90% width, independent cells = {switch_width(1):.3f} eV")
print(f"patch side = {patch_side:.0f} nm; cells = {patch_cells:.0f}")
print(f"10-90% width, rigid patch = {switch_width(patch_cells)*1e3:.3f} meV")
print(f"least boundary cost for a jump = {wall_critical:.4f} eV per edge")
print(f"same from transfer matrices = {2 * K_c * kT:.4f} eV per edge")
print(f"assumed error of phi_R - phi_S = {gamma_error:.1f} eV/nm^2")
print(f"  shifts x* by {x_error:.2f} eV, pressure by factor "
      f"{p_factor_error:.0f}")
print(f"added-O vibrations: three modes of {mode:.2f} eV")
print(f"  shift x* by {f_vib:.3f} eV, pressure by factor {p_factor_vib:.2f}")
print(f"use temperature = {T_use:.0f} K; kT = {kT_use:.5f} eV")
print(f"field = {field_MV_cm:.1f} MV/cm; optical permittivity = "
      f"{eps_optical:.1f}; mass = {mass_ratio:.1f} m_e")
print(f"image-force lowering = {image_drop:.3f} eV")
print(f"thermal tunnelling lowering, thick oxide, exponent only = {tunnel_drop:.3f} eV")
print(f"  entry depth below top = {best.x:.3f} eV; tunnel path = "
      f"{best.x / field:.1f} nm")
print(f"residual S area fraction = {residual:.2f}")
print(f"  apparent thermionic barrier = {mixed:.3f} eV")
print("OK")
```

Printed output:

```
cell area A = 0.13 nm^2; extra O per cell n = 1
phi_S = 12.0 eV/nm^2; phi_R = 3.0 eV/nm^2
barriers: Phi_S = 2.6 eV; Phi_R = 3.4 eV
HfO2 formation energy = -12.0 eV per formula unit
energy gained by Hf uptake in metal = 2.0 eV per Hf
window of x: -5.00 eV to 0.00 eV
slope of gamma_R = -7.692 per nm^2
crossing x* = -1.170 eV
gamma* = 12.00 eV/nm^2 = 1.92 J/m^2
x = -1.370 eV: gamma_S = 12.00, gamma_R = 13.54 eV/nm^2, barrier = 2.6 eV
x = -1.270 eV: gamma_S = 12.00, gamma_R = 12.77 eV/nm^2, barrier = 2.6 eV
x = -1.070 eV: gamma_S = 12.00, gamma_R = 11.23 eV/nm^2, barrier = 3.4 eV
x = -0.970 eV: gamma_S = 12.00, gamma_R = 10.46 eV/nm^2, barrier = 3.4 eV
barrier step at x* = 0.8 eV
Hf-ended phase can win only below x = -3.44 eV
stacking model: crossing by definition = 0.423645 eV
stacking model: crossing by formula = 0.423645 eV
anneal temperature = 700 K; kT = 0.06032 eV
O2 inputs: bond = 0.121 nm; vibration = 0.196 eV
O2 thermal wavelength = 0.01166 nm
O2 internal partition function = 527.5
x at 1 atm O2 and anneal temperature = -0.729 eV
O2 pressure at crossing = 3.42e-04 Torr
x* from O2 level sums at that pressure = -1.1700 eV
10-90% width, independent cells = 0.265 eV
patch side = 10 nm; cells = 769
10-90% width, rigid patch = 0.345 meV
least boundary cost for a jump = 0.0532 eV per edge
same from transfer matrices = 0.0530 eV per edge
assumed error of phi_R - phi_S = 1.0 eV/nm^2
  shifts x* by 0.13 eV, pressure by factor 74
added-O vibrations: three modes of 0.05 eV
  shift x* by -0.029 eV, pressure by factor 0.38
use temperature = 300 K; kT = 0.02585 eV
field = 1.0 MV/cm; optical permittivity = 4.0; mass = 0.2 m_e
image-force lowering = 0.190 eV
thermal tunnelling lowering, thick oxide, exponent only = 0.238 eV
  entry depth below top = 0.713 eV; tunnel path = 7.1 nm
residual S area fraction = 0.01
  apparent thermionic barrier = 2.719 eV
OK
```
